# Does a pinched polarisation loop prove that a film is antiferroelectric?

**Question**

I have a 10 nm Hf0.5Zr0.5O2 capacitor with TiN electrodes. Its polarisation loop is pinched: nearly closed at zero field, with an open lobe on each side. The switching current has four peaks per cycle. I took this as proof of antiferroelectricity, but a colleague says that the film could be ferroelectric, with internal bias fields of opposite sign in different regions. Can that reproduce the whole loop, or merely something like it? And would minor loops settle the matter?

**Answer**

The loop is not proof. Under the assumptions below, your colleague's picture reproduces the switched polarisation of an antiferroelectric (AFE) film for every slow field history that starts from saturation, so minor loops do not settle it either.

**One unit of each kind**

Take a ferroelectric region with the double-well energy, in reduced units,

\[
F=-\frac{a}{2}p^2+\frac14p^4-(E-b)p ,\qquad a>0 .
\]

The internal bias \(b\) enters through \(E-b\) alone, so a positive \(b\) favours the down state. Equilibrium requires \(E-b=-ap+p^3\). The down state disappears where the right-hand side has its local maximum, at \(p=-\sqrt{a/3}\). There

\[
E-b=a\sqrt{\frac a3}-\frac a3\sqrt{\frac a3}=\frac{2a^{3/2}}{3\sqrt3}\equiv c .
\]

By symmetry the up state disappears at \(E-b=-c\). The region is therefore a relay that switches up at \(b+c\) and down at \(b-c\): the bias moves both thresholds by the same amount.

An AFE unit has three states, \(-1,0,+1\). It goes from 0 to \(+1\) at \(E_F\) and returns at \(E_A<E_F\); for negative field the thresholds are mirrored. Now take two ferroelectric relays, each with half the moment, with common coercive field \(E_c\) and biases \(\pm E_b\), where

\[
E_b=\frac{E_F+E_A}{2}>0,\qquad E_c=\frac{E_F-E_A}{2}.
\]

- Relay A, with bias \(+E_b\), switches up at \(E_b+E_c=E_F\) and down at \(E_b-E_c=E_A\).
- Relay B, with bias \(-E_b\), switches up at \(-E_b+E_c=-E_A\) and down at \(-E_b-E_c=-E_F\).

Start from saturation, where both point the same way. Since \(E_F+E_A=2E_b>0\), we have \(E_F>-E_A\), so any field that raises A also raises B. Equally, \(-E_F<E_A\), so any field that lowers B also lowers A. The state "A up, B down" is never formed. The other three are both up (\(+1\)), A down with B up (\(0\)), and both down (\(-1\)).

The pair leaves \(+1\) for 0 when A falls, at \(E_A\), and returns when A rises, at \(E_F\). It leaves 0 for \(-1\) when B falls, at \(-E_F\), and returns when B rises, at \(-E_A\). These are the AFE rules. Identical states under identical rules stay identical, whatever the sequence of fields. Minor loops and first-order reversal curves are such sequences.

The equivalence assumes independent units, rate-independent switching and biases that stay fixed during the measurement. It also gives each state a fixed moment, so it concerns switched polarisation; the reversible dielectric response, and with it the size of each jump in \(P\), can differ between the two materials.

**From one unit to a film**

An AFE film has a distribution of \((E_F,E_A)\). Each unit maps to a pair with biases \(\pm b\) and common \(c\), so the whole film maps to two mirrored ferroelectric populations.

Let the biases be Gaussian about \(\pm E_b\) with spread \(\sigma_b\), and the coercive fields be independently Gaussian about \(E_c\) with spread \(\sigma_c\). Both thresholds, \(b\pm c\), then have variance \(\sigma^2=\sigma_b^2+\sigma_c^2\). I assume that the tail with \(c<0\) is negligible. A bias of the wrong sign does not spoil the match: exchanging \(b\) and \(-b\) leaves a mirrored pair unchanged, so the corresponding AFE unit has thresholds \(|b|\pm c\).

On the rising branch from negative saturation, a relay is up if its upper threshold lies below \(E\). The fraction up minus the fraction down is an error function. With \(s=\sqrt2\,\sigma\) and saturation polarisation \(P_s\),

\[
P_\uparrow(E)=\frac{P_s}{2}\left[\operatorname{erf}\frac{E-E_c-E_b}{s}+\operatorname{erf}\frac{E-E_c+E_b}{s}\right].
\]

The falling branch uses the lower thresholds, which replaces \(-E_c\) by \(+E_c\). At zero field it gives the remanence

\[
P_r=\frac{P_s}{2}\left[\operatorname{erf}\frac{E_c-E_b}{s}+\operatorname{erf}\frac{E_c+E_b}{s}\right].
\]

For vanishing spread this is \(P_s\) when \(E_b<E_c\) and zero when \(E_b>E_c\).

**When is the loop pinched?**

Call the loop pinched if its vertical opening \(D=P_\downarrow-P_\uparrow\) has a local minimum at \(E=0\). Since \(D\) is even, its slope there is zero, and \(D''(0)>0\) is sufficient. Using

\[
\frac{d^2}{dx^2}\operatorname{erf}\frac{x}{s}=-\frac{4x}{\sqrt\pi\,s^3}e^{-x^2/s^2},
\]

and noting that the two branches contribute equally to \(D''(0)\), one finds

\[
D''(0)=-\frac{4P_s}{\sqrt\pi\,s^3}\left[(E_c-E_b)e^{-(E_c-E_b)^2/s^2}+(E_c+E_b)e^{-(E_c+E_b)^2/s^2}\right].
\]

This is positive only if the first term in the bracket is negative, so \(E_b>E_c\), and outweighs the second:

\[
(E_b-E_c)e^{-(E_b-E_c)^2/s^2}>(E_b+E_c)e^{-(E_b+E_c)^2/s^2}.
\]

Take logarithms. The difference of the squares is \(4E_bE_c\), and \(s^2=2\sigma^2\), so

\[
\frac{2E_bE_c}{\sigma^2}>\ln\frac{E_b+E_c}{E_b-E_c}=2\operatorname{artanh}\frac{E_c}{E_b}
\quad\Longrightarrow\quad
\frac{E_bE_c}{\sigma^2}>\operatorname{artanh}\frac{E_c}{E_b}.
\]

Split current peaks are a weaker sign. At constant ramp rate the switching current is proportional to \(dP_\uparrow/dE\). With \(y=E-E_c\), this is a sum of two Gaussians centred at \(\pm E_b\):

\[
e^{-(y-E_b)^2/2\sigma^2}+e^{-(y+E_b)^2/2\sigma^2}
=2e^{-(y^2+E_b^2)/2\sigma^2}\cosh\frac{yE_b}{\sigma^2}.
\]

Setting the derivative of its logarithm to zero gives \(y=E_b\tanh(yE_b/\sigma^2)\). Solutions other than \(y=0\) exist when the right-hand side starts with slope \(E_b^2/\sigma^2>1\). Two peaks per sweep therefore need only \(E_b>\sigma\).

**Numbers for a 10 nm film**

Take \(P_s=20\) µC/cm², \(E_c=0.70\), \(E_b=1.00\), \(\sigma_b=0.20\) and \(\sigma_c=0.12\), with all fields in MV/cm. Then

\[
\sigma=\sqrt{0.20^2+0.12^2}=0.233,\quad E_F=1.70,\quad E_A=0.30 .
\]

With \(s=0.330\), the remanence is

\[
P_r=10\left[\operatorname{erf}(-0.91)+\operatorname{erf}(5.15)\right]=10(-0.802+1.000)=1.98\ \text{µC/cm}^2 ,
\]

one tenth of saturation. The branches are:

| \(E\) (MV/cm) | \(P_\uparrow\) (µC/cm²) | \(P_\downarrow\) (µC/cm²) |
|---:|---:|---:|
| 0.00 | −1.98 | 1.98 |
| 0.30 | −0.10 | 10.00 |
| 1.00 | 0.03 | 19.97 |
| 1.70 | 10.00 | 20.00 |
| 2.50 | 19.99 | 20.00 |

The opening grows from about 4 µC/cm² at zero field to about 20 µC/cm² at 1 MV/cm. Rising current peaks lie at −0.30 and 1.70 MV/cm; symmetry puts the falling ones at 0.30 and −1.70. That makes four peaks per cycle, without any AFE region.

Now lower the bias, with \(E_c\) and the spreads held fixed. The remanence becomes 10.00 µC/cm² at \(E_b=0.70\), 16.09 at 0.50 and 19.95 at zero. At \(E_b=0.50\) the current still has two peaks per sweep, at 0.20 and 1.20 MV/cm, but the waist is open. Solving the pinching condition numerically gives a threshold bias of 0.700 MV/cm for \(\sigma=0.233\), and 0.773 for \(\sigma=0.60\), where the extra spread is taken to lie in the biases.

The populations must also be equal. If a fraction \(n\) has bias \(+E_b\), weighting the error functions by \(n\) and \(1-n\) and averaging the two branches at zero field gives

\[
\bar P(0)=-\frac{(2n-1)P_s}{2}\left[\operatorname{erf}\frac{E_b+E_c}{s}+\operatorname{erf}\frac{E_b-E_c}{s}\right].
\]

For \(n=0.60\) this is \(-0.20\times10\times1.802=-3.60\) µC/cm², measured from the midpoint between the saturated values. A symmetric loop thus restricts the ferroelectric explanation but does not exclude it.

**How this compares with your capacitor**

For such films, a coercive field near 1 MV/cm, a remanent polarisation of 10–25 µC/cm² (for an open loop) and a permittivity near 30 are rough typical values. The 1 MV/cm bias is a strong one, chosen to exceed \(E_c\). The assumption of independent regions fails if an interface layer is present. A 0.5 nm layer of permittivity 40 in series with the film adds a depolarising field

\[
E_{\rm dep}=\frac{t\,P_s}{\varepsilon_0(\varepsilon_l d+\varepsilon_f t)}=0.27\ \text{MV/cm}
\]

at saturation, where \(t,\varepsilon_l\) belong to the layer and \(d,\varepsilon_f\) to the film. Solving for the film field self-consistently lowers \(P_r\) from 1.98 to 1.67 µC/cm², so the pinch survives. This estimate uses the laterally averaged polarisation. In that approximation the feedback treats both explanations alike if their reversible responses are equal; local stray fields between oppositely polarised regions are left out.

Other omissions are:

- **Reversible polarisation:** \(\varepsilon_0(\varepsilon_f-1)E\) reaches 6.4 µC/cm² at 2.5 MV/cm. It tilts the measured loop but cancels in the opening if it is the same on both branches.
- **Rate dependence:** if the switching barrier falls linearly with field, by \(2P_sVE\), with an assumed activation volume \(V=5\) nm³ at 300 K, a tenfold faster sweep raises \(E_c\) by \(k_BT\ln10/(2P_sV)=0.05\) MV/cm.
- **Tunnelling:** the Fowler–Nordheim formula with its thermal correction, a 2 eV barrier, mass \(0.2m_e\) in the oxide and the free-electron mass in the electrode gives about \(6\times10^{-6}\) µC/cm² if 2.5 MV/cm is held for a 0.1 ms period. If the bias is a true electrostatic field that adds at the cathode, the local field is 3.5 MV/cm and the charge about 0.1 µC/cm². Trap-assisted leakage and image-force barrier lowering are left out and would add to this.
- **Breakdown:** against a rough limit of 4 MV/cm for the film, these two fields are 63% and 88%. The interface layer is under more stress: with 2.5 V across the stack and the film saturated, continuity of the displacement puts about 7 MV/cm across it. The layer must either withstand this field or pass charge that partly screens the polarisation, which the estimate above leaves out.

**What would distinguish them?**

The switched part of \(P(E)\) cannot decide, and the reversible part can do so only if it is known independently for both candidates. It is safer to use information beyond \(P(E)\), such as the mean square of the local polarisation at zero field. After saturation, this helps only if most AFE units have \(E_A>0\), so that they return to the nonpolar state when the field is removed; a unit with \(E_A<0\) stays polar. A nearly closed loop meets this condition. Consider an AFE unit with a nonpolar ground state and \(E_A>0\),

\[
F=\frac12p^2-\frac{1.8}{4}p^4+\frac16p^6-Ep ,
\]

whose thresholds are \(E_F=0.3065\) and \(E_A=0.1774\) in reduced units. I matched two biased double wells to these thresholds, saturated both systems at \(E=0.45\), removed the field and followed each to its next energy minimum. The mean \(p^2\) fell to zero in the AFE unit but kept 78% of its peak-field value in the ferroelectric pair. These two models share thresholds and the sequence of states, not the full \(P(E)\): the AFE unit jumps by 0.61 at \(E_F\) and 0.73 at \(E_A\), the pair by 0.48 at both.

Electrostrictive strain, which is proportional to \(p^2\), carries this difference: it jumps when a nonpolar region becomes polar, whereas a 180° reversal leaves it unchanged if \(|p|\) is the same before and after. In the double wells above, \(|p|\) does change at the reversal, so a strain jump alone is not proof of a nonpolar phase. Its size differs, however: at \(E_F\) the mean \(p^2\) rises by a factor of about 1.3 in the ferroelectric pair and about 5 in the AFE unit. Structural measurements can look for the nonpolar phase directly. If your candidate AFE instead has antiparallel sublattices, its local \(p^2\) is not zero, and you must resolve whether the polarisation alternates from cell to cell or between larger regions.

Field cycling is useful but not decisive. A loop that opens may mean that the biases have weakened, or that cycling has turned a nonpolar phase into a polar one. A loop that stays pinched may mean that the biases are stable.

Numbers in the example were calculated in double precision.
